Resolving two EL2-family levels in GaAs by Laplace DLTS

The readings and the questions

A GaAs diode contains two deep levels of the EL2 family, called A and B. After a filling pulse they emit their carriers, and the output of a capacitance meter relaxes. Laplace deep-level transient spectroscopy (DLTS) recovers the emission rates from this transient. The readings below were made up for this exercise and rounded as data are.

The transient has been turned into a spectrum |ĥ(ω)| by the transform defined in the next section. Dividing it by the known response G(ω) of the Laplace kernel gives a restored curve M(ω), whose first minimum is read.

At T₁ = 330 K: first minimum at ω₁ = 2.83 ± 0.01
At T₂ = 370 K: first minimum at ω₂ = 3.56 ± 0.04
At T₁, before division by G: |ĥ(0)| = 319 mV and |ĥ(ω₁)| = 0.59 mV
Noise at T₁: standard uncertainty σ = 0.025 mV in each magnitude |ĥ|

The ± values are standard uncertainties, and all errors are taken as independent. Wanted are the ratio of the emission rates, the difference of the activation energies, the ratio of the prefactors and the signal-to-noise ratio S. A further question is which S a measurement at T₃ = 400 K needs to resolve the pair.

The model has four premises:
1. The meter output is linear in the trapped charge, and each level decays with a single rate.
2. The record covers all times t > 0, and σ is the same at every ω.
3. Both levels emit to the same band, with rates r = B T² exp(−E/kT). B and E do not depend on temperature.
4. Level A is the faster one at all three temperatures.

Diagonalising the Laplace kernel

Choose a reference rate r₀ and use logarithmic variables, x = ln(r/r₀) for the rate and y = ln(r₀t) for the time. Let f(x) be the signal per unit of x. The transient is

C(t) = ∫ f(x) exp(−exp(x + y)) dx.

Multiply C by exp(y/2) to obtain h(y), and define g(x) = exp(−x/2) f(x). Then

h(y) = ∫ K(x + y) g(x) dx, with K(z) = exp(z/2) exp(−exp z).

The kernel depends on x + y alone, so a Fourier transform turns the integral into a product. With the convention ĥ(ω) = ∫ h(y) exp(−iωy) dy, and the same for g and K,

ĥ(ω) = K̂(ω) ĝ(−ω).

In the variable r₀t this Fourier transform is a Mellin transform. The substitution q = exp z gives

K̂(ω) = ∫₀^∞ q^(−1/2 − iω) exp(−q) dq = Γ(1/2 − iω).

The reflection formula of the gamma function then yields

G(ω)² = |K̂(ω)|² = Γ(1/2 − iω) Γ(1/2 + iω) = π/cosh(πω).

These are the squared singular values of the Laplace kernel. They form a continuous spectrum labelled by ω and fall as |ω| grows. Fine detail in ln r sits at large |ω|, where the transient carries it weakly.

What two levels look like

A level with amplitude c and rate r contributes a spike to g, with weight a = c √(r₀/r). The Fourier transform of a spike has the same magnitude a at every ω. For two levels with D = ln(r_A/r_B) > 0, the restored magnitude M(ω) = |ĥ(ω)|/G(ω) obeys

M² = a_A² + a_B² + 2 a_A a_B cos(ωD).

It starts at M(0) = a_A + a_B and has its first minimum at ω = π/D, with the value |a_A − a_B|. The position of the minimum does not depend on the weights. This gives the first inversion formula:

r_A/r_B = exp(π/ω_min).

The resolution limit

Let a be the smaller of the two weights and define S = a/σ. This S refers to the transformed signal, not to the height of the transient. Keep those ω at which the weaker level alone reaches the noise, aG(ω) ≥ σ. The edge Ω of the kept band follows from π/cosh(πΩ) = 1/S²:

Ω = arccosh(πS²)/π, for πS² > 1.

Call the pair resolvable when its first minimum lies in the kept band, π/D ≤ Ω. The smallest resolvable ratio of emission rates is then

δ = exp(π/Ω) = exp[π²/arccosh(πS²)].

This δ does not promise two separate peaks. Transforming the kept band back to x turns a spike at x₁ into

a sin[Ω(x − x₁)]/[π(x − x₁)].

The first zero of this line lies at a distance π/Ω from its peak. At the ratio δ, the centre of each line therefore falls on the first zero of the other.

For equal weights, the curvature of the sum at the midpoint has the sign of the second derivative of (sin p)/p at p = ΩD/2. This derivative is negative at small p and first vanishes where

(2 − p²) sin p = 2p cos p, which gives p* = 2.082.

The midpoint turns from a maximum into a minimum at D = 2p*/Ω. Since 2p* exceeds π, a dip needs a larger ratio than δ, namely δ_dip = exp(2p*/Ω):

S = 100: δ = 2.44, δ_dip = 3.27
S = 1000: δ = 1.88, δ_dip = 2.31
S = 10000: δ = 1.63, δ_dip = 1.91

For large πS², arccosh(πS²) approaches ln(2πS²). A tenfold S then adds 2 ln 10 to the denominator of the exponent. Averaging n independent runs divides σ by √n, so a tenfold S costs a hundred times as many runs.

Inferring the rate ratios

The two minima give

D₁ = π/ω₁ = 1.11, so r_A/r_B = 3.03 at T₁,
D₂ = π/ω₂ = 0.882, so r_A/r_B = 2.42 at T₂.

A small error in ω changes D by −(π/ω²) dω. Hence u(D) = D u(ω)/ω, which is 0.0039 at T₁ and 0.0099 at T₂. Because the rate ratio is exp(D), these values are also its relative uncertainties.

Inferring weights and noise margin

At ω = 0 the response is G = √π. The sum of the weights is therefore

P = |ĥ(0)|/√π = 180 mV.

At the minimum G(ω₁) = 0.0294, and the difference of the weights is

Q = |ĥ(ω₁)|/G(ω₁) = 20.1 mV.

The weights are (P + Q)/2 = 100 mV and (P − Q)/2 = 80.0 mV. Division by G also divides the noise, so u(P) = σ/√π and u(Q) = σ/G(ω₁) = 0.85 mV. Each weight then has the uncertainty

u(a) = ½ √[u(P)² + u(Q)²] = 0.43 mV.

An error in locating the minimum enters Q in second order, because M is stationary there. Expanding the cosine gives a shift of a_A a_B D₁² u(ω₁)²/(2Q) = 0.025 mV, which is smaller than u(Q).

The smaller weight gives S = 3200, and with it δ = 1.73 at T₁. The inferred rate ratio 3.03 lies above this limit, so the minimum was read inside the kept band.

Exchanging the two weights leaves M unchanged. The magnitudes therefore allow two values of the amplitude ratio c_A/c_B = (a_A/a_B) √(r_A/r_B). It is 2.18 if A has the larger weight and 1.39 if B has it.

Inferring the energy difference and the prefactors

The factor T² cancels in the rate ratio. With β = 1/(kT), ΔE = E_B − E_A and b = ln(B_A/B_B),

D = b + β ΔE.

Two temperatures determine the two unknowns:

ΔE = (D₁ − D₂)/(β₁ − β₂) = 59.9 meV,
b = D₁ − β₁ ΔE = −0.996, so B_A/B_B = 0.370.

The faster level A thus has the lower activation energy and the smaller prefactor. Since D₁ and D₂ have independent errors,

u(ΔE) = √[u(D₁)² + u(D₂)²]/(β₁ − β₂) = 2.8 meV.

Writing b = (β₁D₂ − β₂D₁)/(β₁ − β₂) gives

u(b) = √[β₁² u(D₂)² + β₂² u(D₁)²]/(β₁ − β₂) = 0.097.

This is also the relative uncertainty of B_A/B_B.

The signal-to-noise ratio needed at the third temperature

The straight line in β predicts

D₃ = b + β₃ ΔE = 0.742, a rate ratio of 2.10.

The errors of b and ΔE come from the same two readings and are correlated. To include this, express D₃ through the readings:

D₃ = m D₁ + (1 − m) D₂, with m = (β₃ − β₂)/(β₁ − β₂) = −0.619.

Therefore

u(D₃) = √[m² u(D₁)² + (1 − m)² u(D₂)²] = 0.016.

Adding u(b) and β₃ u(ΔE) in quadrature, as if they were independent, would give 0.13. The correlation makes the true value smaller.

Setting D₃ equal to ln δ and solving for S gives the least signal-to-noise ratio that resolves the pair:

S_min = √[cosh(π²/D₃)/π] = 310.

The same formula with D₁ and D₂ gives 34.0 at T₁ and 107 at T₂. The requirement rises along the three temperatures because the rate ratio shrinks. It remains below the S = 3200 found at T₁, so a measurement at T₃ that keeps this S has the predicted minimum in its band.

Differentiating ln S_min gives the error carried into the requirement:

u(S_min)/S_min = [π²/(2D₃²)] tanh(π²/D₃) u(D₃).

The factor in front of u(D₃) is 8.97, and the relative uncertainty of S_min is 15 percent. The number of runs needed varies as S². Its relative uncertainty is, to first order, twice as large, 29 percent.